# Remote-donor scattering at large spacer: strong-screening limit and first correction: a program that tests the result

```python
"""
Remote-donor momentum relaxation of a thin two-dimensional electron sheet.
Result under test: compared with the strong-screening rate (q dropped beside
qs), the rate is lower by the fraction 3/(qs d) to leading order.
  qs : Thomas-Fermi screening wave vector      d  : donor-to-sheet distance
  kF : Fermi wave vector                       q  : momentum transfer / hbar
Strong-screening closed form: 1/tau_0 = pi hbar n_i / (8 m (kF d)^3).
Lengths are in nm and wave vectors in 1/nm unless a name ends in _si.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import ellipkm1

# ---------------------------------------------------------------- inputs
qs = 0.2
d = 100.0
mass_ratio = 0.067
density = 1.5e-3            # electrons per nm^2 (1.5e11 per cm^2)
donor_density = 1.5e-3      # donors per nm^2
well_width = 20.0
background = 3e-8           # charged impurities per nm^3 (3e13 per cm^3)
freeze_temperature = 100.0  # K, donor charges stop moving

hbar, e, kB = const.hbar, const.e, const.k
mass = mass_ratio * const.m_e
kF = np.sqrt(2 * np.pi * density)
eps_si = mass * e**2 / (2 * np.pi * hbar**2 * qs * 1e9)
contact_si = e**2 / (2 * eps_si * qs * 1e9)     # screened V(q -> 0), J m^2
fermi_energy = (hbar * kF * 1e9)**2 / (2 * mass)


def angular_integral(weight, k, scale):
    """Integral over theta in (0, pi) of weight(q) * (1 - cos theta)."""
    top = min(np.pi, 40 / (k * scale))
    edges = [0.0] + [s / (k * scale) for s in (1, 4, 12)
                     if s / (k * scale) < top] + [top]

    def integrand(theta):
        half = np.sin(theta / 2)
        return weight(2 * k * half) * 2 * half**2
    return sum(quad(integrand, a, b, epsabs=0, epsrel=1e-10, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def strong(dist):
    return lambda q: np.exp(-2 * q * dist)


def screened(dist):
    return lambda q: np.exp(-2 * q * dist) / (1 + q / qs)**2


def reduction(dist):
    return 1 - (angular_integral(screened(dist), kF, dist)
                / angular_integral(strong(dist), kF, dist))


def rate_si(integral_times_density_si):
    return (mass * contact_si**2 / (np.pi * hbar**3)
            * integral_times_density_si)


def mobility(rate):
    return e / (mass * rate) * 1e4              # cm^2/Vs


# ------------------------------------- screened potential from Poisson
def poisson_potential(q, dist, screen):
    """Finite differences: -u'' + q^2 u + 2 screen delta(z) u = 2 delta(z-d).
    Returns u at the electron sheet and at the donor plane."""
    h = 0.25
    z = np.arange(-800, 900 + h / 2, h)
    sheet = int(round(800 / h))
    donor = int(round((800 + dist) / h))
    bands = np.zeros((3, z.size))
    bands[0, 1:] = bands[2, :-1] = -1 / h**2
    bands[1] = 2 / h**2 + q**2
    bands[1, sheet] += 2 * screen / h
    source = np.zeros(z.size)
    source[donor] = 2 / h
    u = solve_banded((1, 1), bands, source)
    return u[sheet], u[donor]


for q_test in (0.01, 0.015, 0.03):
    at_sheet, at_donor = poisson_potential(q_test, d, qs)
    assert abs(at_sheet * (q_test + qs) / np.exp(-q_test * d) - 1) < 1e-3
    _, metal = poisson_potential(q_test, d, 1e5)
    assert abs(metal * q_test / (1 - np.exp(-2 * q_test * d)) - 1) < 1e-3


# ------------------- static polarizability over the density of states
def polarizability(q):
    def chord(x):
        return np.sqrt(max(kF**2 - x**2, 0.0))
    if q < 2 * kF:
        value = quad(chord, -kF, kF, weight='cauchy', wvar=-q / 2,
                     limit=400)[0]
    else:
        value = quad(lambda x: chord(x) / (x + q / 2), -kF, kF)[0]
    return 2 * value / (np.pi * q)


pol_inside = [polarizability(f * kF) for f in (0.3, 1.0, 1.7)]
pol_outside = polarizability(3 * kF)
assert max(abs(p - 1) for p in pol_inside) < 1e-4
assert pol_outside < 0.5

# ----------------------------------------- rate, its limit and its series
strong_integral = angular_integral(strong(d), kF, d)
full_integral = angular_integral(screened(d), kF, d)
rate_closed = (np.pi * hbar * donor_density * 1e18
               / (8 * mass * (kF * d)**3))
rate_strong = rate_si(donor_density * 1e18 * strong_integral)
rate_full = rate_si(donor_density * 1e18 * full_integral)
angle_term = 3 / (8 * (kF * d)**2)
assert abs(rate_strong / rate_closed - 1 - angle_term) < 0.1 * angle_term

far = 2000.0
x_far = qs * far
coefficient = reduction(far) * x_far
second = (3 - coefficient) * x_far
assert abs(coefficient - 3) < 0.03
assert abs(second - 9) < 0.2        # next series term shifts this by 30/x

x = qs * d
leading = 3 / x
two_terms = 3 / x - 9 / x**2
full = reduction(d)
shifted = 1 - (1 + 1 / x)**-3
assert two_terms < full < leading
mean_q = (quad(lambda q: q**3 * np.exp(-2 * q * d), 0, 0.4)[0]
          / quad(lambda q: q**2 * np.exp(-2 * q * d), 0, 0.4)[0])
assert abs(mean_q * d - 1.5) < 1e-4

bare = angular_integral(lambda q: np.exp(-2 * q * d) * (qs / q)**2, kF, d)
bare_ratio = bare / full_integral
assert bare_ratio > 100

# ------------------------------------------------------ finite thickness
cells = 200
z = (np.arange(cells) + 0.5) / cells * well_width - well_width / 2
profile = np.cos(np.pi * z / well_width)**2
profile /= profile.sum()
separation = np.abs(z[:, None] - z[None, :])
mean_sep = well_width * (1 / 3 - 5 / (4 * np.pi**2))
assert abs(profile @ separation @ profile - mean_sep) < 2e-3


def thick(dist):
    def weight(q):
        donor_factor = profile @ np.cosh(q * z)
        layer_factor = profile @ np.exp(-q * separation) @ profile
        return (np.exp(-q * dist) * donor_factor
                / (layer_factor + q / qs))**2
    return weight


def thick_reduction(dist):
    return 1 - (angular_integral(thick(dist), kF, dist)
                / angular_integral(strong(dist), kF, dist))


length_far = thick_reduction(4000.0) * 4000.0 / 3
assert abs(length_far - (1 / qs - mean_sep)) < 0.02
thick_full = thick_reduction(d)
thick_leading = 3 * (1 / qs - mean_sep) / d


# -------------------------------------------------------------- exchange
def exchange_level(n):
    """Exchange energy at the Fermi level in units of e^2/(2 eps)."""
    k_top = np.sqrt(2 * np.pi * n)
    value = quad(lambda k: 4 * k / (k + k_top)
                 * ellipkm1(((k_top - k) / (k_top + k))**2),
                 0, k_top, limit=200)[0]
    return -value / (4 * np.pi**2)


step = 0.01 * density
exchange_length = -(exchange_level(density + step)
                    - exchange_level(density - step)) / (2 * step)
assert abs(exchange_length * np.pi * kF - 1) < 1e-3
exchange_leading = 3 * (1 / qs - exchange_length) / d
combined = 3 * (1 / qs - mean_sep - exchange_length) / d

# ---------------------------------------------------- correlated donors
donor_screen = (donor_density * 1e18 * e**2
                / (2 * eps_si * kB * freeze_temperature)) * 1e-9


def structure(q):
    return 1 / (1 + donor_screen * (1 - np.exp(-2 * q * d)) / q)


corr_full = angular_integral(lambda q: screened(d)(q) * structure(q), kF, d)
corr_strong = angular_integral(lambda q: strong(d)(q) * structure(q), kF, d)
corr_factor = corr_full / full_integral
corr_reduction = 1 - corr_full / corr_strong

# ------------------------------- background, temperature, weak scattering
back_integral = angular_integral(lambda q: 1 / (q * (1 + q / qs)**2),
                                 kF, 1 / kF)
rate_back = rate_si(background * 1e18 * back_integral)


def thermal_mobility_ratio(temperature):
    kT = kB * temperature
    level = fermi_energy + kT * np.log1p(-np.exp(-fermi_energy / kT))
    t = np.linspace(-12, 12, 121)
    energy = level + t * kT
    values = []
    for en in energy:
        k = kF * np.sqrt(en / fermi_energy)
        values.append(en / fermi_energy * full_integral
                      / angular_integral(screened(d), k, d))
    return np.sum(np.array(values) / (4 * np.cosh(t / 2)**2)) * (t[1] - t[0])


thermal = {T: thermal_mobility_ratio(T) for T in (1.0, 4.2)}


def rms_potential(weight):
    area = quad(lambda q: q * weight(q) / (2 * np.pi), 0, 0.4)[0]
    return contact_si * 1e18 * np.sqrt(donor_density * area)


rms_closed = contact_si * 1e18 * np.sqrt(donor_density / (8 * np.pi)) / d
assert abs(rms_potential(strong(d)) / rms_closed - 1) < 1e-4
rms_full = rms_potential(screened(d))

# ---------------------------------------------------------------- output
meV = 1e-3 * e
print(f"screening wave vector qs = {qs:.3f} 1/nm")
print(f"screening length 1/qs = {1/qs:.2f} nm")
print(f"spacer d = {d:.0f} nm")
print(f"product qs d = {x:.1f}")
print(f"effective mass = {mass_ratio:.3f} free-electron masses")
print(f"relative permittivity implied = {eps_si/const.epsilon_0:.2f}")
print(f"electron density = {density*1e14:.2e} 1/cm2")
print(f"donor density = {donor_density*1e14:.2e} 1/cm2")
print(f"Fermi wave vector = {kF:.4f} 1/nm")
print(f"product kF d = {kF*d:.2f}")
print(f"Fermi energy = {fermi_energy/meV:.2f} meV")
print(f"mean q in strong-screening rate = {mean_q:.4f} 1/nm")
print(f"polarizability / density of states, q=1.7kF: {pol_inside[2]:.4f}")
print(f"same at q=3kF: {pol_outside:.4f}")
print(f"fitted-free coefficient at d=2000 nm: {coefficient:.4f}")
print(f"second coefficient at d=2000 nm: {second:.3f}")
print(f"leading reduction 3/(qs d) = {100*leading:.2f} %")
print(f"reduction to second order = {100*two_terms:.2f} %")
print(f"full reduction = {100*full:.2f} %")
print(f"reduction from spacer d+1/qs = {100*shifted:.2f} %")
for dist in (20.0, 50.0, 200.0):
    print(f"d={dist:.0f} nm: leading {300/(qs*dist):.2f} %, "
          f"full {100*reduction(dist):.2f} %")
print(f"unscreened rate / screened rate = {bare_ratio:.0f}")
print(f"angular correction 3/(8 kF^2 d^2) = {100*angle_term:.2f} %")
print(f"closed-form strong-screening rate = {rate_closed:.3e} 1/s")
print(f"strong-screening rate, full angle = {rate_strong:.3e} 1/s")
print(f"rate with finite screening = {rate_full:.3e} 1/s")
print(f"mobility, closed form = {mobility(rate_closed):.3e} cm2/Vs")
print(f"mobility, strong screening = {mobility(rate_strong):.3e} cm2/Vs")
print(f"mobility, finite screening = {mobility(rate_full):.3e} cm2/Vs")
print(f"well width = {well_width:.0f} nm")
print(f"mean electron separation across well = {mean_sep:.2f} nm")
print(f"reduction with well, leading = {100*thick_leading:.2f} %")
print(f"reduction with well, full = {100*thick_full:.2f} %")
print(f"exchange length 1/(pi kF) = {exchange_length:.2f} nm")
print(f"reduction with exchange, leading = {100*exchange_leading:.2f} %")
print(f"reduction, well and thin-sheet exchange, sign only = {100*combined:.2f} %")
print(f"donor freezing temperature = {freeze_temperature:.0f} K")
print(f"donor screening wave vector = {donor_screen:.3f} 1/nm")
print(f"correlated / uncorrelated donor rate = {corr_factor:.3f}")
print(f"reduction with correlated donors = {100*corr_reduction:.2f} %")
print(f"background impurity density = {background*1e21:.1e} 1/cm3")
print(f"mobility, background alone = {mobility(rate_back):.3e} cm2/Vs")
print(f"mobility, background and remote = "
      f"{mobility(rate_back+rate_full):.3e} cm2/Vs")
for T, ratio in thermal.items():
    print(f"thermal mobility change at {T:.1f} K = {100*(ratio-1):.2f} %")
print(f"rms disorder potential = {rms_full/meV:.3f} meV")
print(f"rms potential / Fermi energy = {rms_full/fermi_energy:.3f}")
print("tests ok")
```

Printed output:

```
screening wave vector qs = 0.200 1/nm
screening length 1/qs = 5.00 nm
spacer d = 100 nm
product qs d = 20.0
effective mass = 0.067 free-electron masses
relative permittivity implied = 12.66
electron density = 1.50e+11 1/cm2
donor density = 1.50e+11 1/cm2
Fermi wave vector = 0.0971 1/nm
product kF d = 9.71
Fermi energy = 5.36 meV
mean q in strong-screening rate = 0.0150 1/nm
polarizability / density of states, q=1.7kF: 1.0000
same at q=3kF: 0.2546
fitted-free coefficient at d=2000 nm: 2.9777
second coefficient at d=2000 nm: 8.918
leading reduction 3/(qs d) = 15.00 %
reduction to second order = 12.75 %
full reduction = 13.10 %
reduction from spacer d+1/qs = 13.62 %
d=20 nm: leading 75.00 %, full 45.68 %
d=50 nm: leading 30.00 %, full 23.40 %
d=200 nm: leading 7.50 %, full 6.98 %
unscreened rate / screened rate = 917
angular correction 3/(8 kF^2 d^2) = 0.40 %
closed-form strong-screening rate = 1.112e+09 1/s
strong-screening rate, full angle = 1.117e+09 1/s
rate with finite screening = 9.706e+08 1/s
mobility, closed form = 2.360e+07 cm2/Vs
mobility, strong screening = 2.350e+07 cm2/Vs
mobility, finite screening = 2.705e+07 cm2/Vs
well width = 20 nm
mean electron separation across well = 4.13 nm
reduction with well, leading = 2.60 %
reduction with well, full = 2.85 %
exchange length 1/(pi kF) = 3.28 nm
reduction with exchange, leading = 5.16 %
reduction, well and thin-sheet exchange, sign only = -7.24 %
donor freezing temperature = 100 K
donor screening wave vector = 0.124 1/nm
correlated / uncorrelated donor rate = 0.110
reduction with correlated donors = 15.80 %
background impurity density = 3.0e+13 1/cm3
mobility, background alone = 2.293e+07 cm2/Vs
mobility, background and remote = 1.241e+07 cm2/Vs
thermal mobility change at 1.0 K = 0.16 %
thermal mobility change at 4.2 K = 2.81 %
rms disorder potential = 0.263 meV
rms potential / Fermi energy = 0.049
tests ok
```
